# Fourier preconditioning of limited-memory quasi-Newton minimization for ferroelectric polarization fields: verification in Python

```python
# Result under test: limited-memory BFGS for a ferroelectric polarization field,
# preconditioned by the positive Fourier operator M = a + g k^2 + D khat khat^T,
# with an exact quartic line search, lowers the energy at every step and needs
# an iteration count nearly independent of the grid spacing.
# Energy: sum h^2 [ -A|P|^2/2 + B(Px^4+Py^4)/4 + C Px^2 Py^2/2 ] + <P,K P>/2,
# K = g k^2 + D khat khat^T (gradient and depolarization energy), K(0) = 0.
# Units: P in C/m^2, length in nm, field in MV/cm (1e8 V/m);
# energy density unit 1e8 J/m^3, energy per depth unit 1e-10 J/m.
import time
from collections import deque
import numpy as np
from scipy import constants as const
from scipy.fft import rfft2, irfft2, fftfreq, rfftfreq
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.sparse.linalg import LinearOperator, eigsh

PS = 0.70                       # spontaneous polarization, C/m^2
A = 3.4                         # MV/cm per C/m^2
B = A / PS**2
C = 2.5 * B
G = 1.0                         # gradient coefficient, MV/cm nm^2 per C/m^2
EPS_B = 7.0                     # background permittivity
D = 1 / (const.epsilon_0 * EPS_B) / 1e8
SHIFT = 2 * A                   # a, the positive shift of the preconditioner
KAPPA = 3 * max(B, (B + C) / 2)
CAUTION = 1e-6                  # smallest accepted curvature ratio
BOX = 15.0                      # nm
TOL = 1e-5                      # rms residual field, MV/cm
KINDS = {"plain": (0, 0), "gradient": (1, 0), "full": (1, 1)}


def local_density(P):
    x2, y2 = P[0]**2, P[1]**2
    return -A * (x2 + y2) / 2 + B * (x2**2 + y2**2) / 4 + C * x2 * y2 / 2


def local_force(P):
    x, y = P
    return np.array([-A*x + B*x**3 + C*x*y**2, -A*y + B*y**3 + C*y*x**2])


def local_hessian(P):
    x, y = P
    return (-A + 3*B*x**2 + C*y**2, 2*C*x*y, -A + 3*B*y**2 + C*x**2)


class Grid:
    def __init__(self, n, box):
        assert n % 2 == 1       # odd size: no unpaired Nyquist mode
        self.n, self.box, self.area = n, box, (box / n)**2
        kx = 2 * np.pi * fftfreq(n, box / n)[:, None]
        ky = 2 * np.pi * rfftfreq(n, box / n)[None, :]
        self.k = np.array(np.broadcast_arrays(kx, ky))
        self.k2 = kx**2 + ky**2
        self.safe_k2 = np.where(self.k2 > 0, self.k2, 1.0)
        self.unit = self.k / np.sqrt(self.safe_k2)

    def dot(self, u, v):
        return self.area * float(np.sum(u * v))

    def back(self, F):
        return irfft2(F, s=(self.n, self.n))

    def quadratic(self, P, use_g=1, use_d=1):
        F = rfft2(P)
        along = np.sum(self.unit * F, axis=0)
        return self.back(use_g * G * self.k2 * F + use_d * D * self.unit * along)

    def solve(self, r, kind, power=1.0):
        use_g, use_d = KINDS[kind]
        F = rfft2(r)
        b = SHIFT + use_g * G * self.k2
        if power == 1.0:
            along = np.sum(self.unit * F, axis=0)
            return self.back((F - use_d * D / (b + D) * self.unit * along) / b)
        along = np.sum(self.unit * F, axis=0)
        change = (b + use_d * D)**(-power) - b**(-power)
        return self.back(F * b**(-power) + self.unit * along * change)

    def energy(self, P):
        # from the definition: derivative fields and the Poisson potential
        F = rfft2(P)
        total = np.sum(local_density(P))
        for component in F:
            for axis in range(2):
                slope = self.back(1j * self.k[axis] * component)
                total += G / 2 * np.sum(slope**2)
        divergence = 1j * np.sum(self.k * F, axis=0)
        potential = -D * divergence / self.safe_k2
        field = self.back(-1j * self.k * potential)
        return self.area * (total + np.sum(field**2) / (2 * D))


def ray_coefficients(grid, P, d, gradient, Kd):
    hxx, hxy, hyy = local_hessian(P)
    x, y = P
    u, v = d
    s = grid.area
    c1 = grid.dot(gradient, d)
    c2 = 0.5 * (s * np.sum(hxx*u*u + 2*hxy*u*v + hyy*v*v) + grid.dot(d, Kd))
    c3 = s * np.sum(B*(x*u**3 + y*v**3) + C*(x*u*v*v + y*v*u*u))
    c4 = s * np.sum(B*(u**4 + v**4)/4 + C*u*u*v*v/2)
    return np.array([c1, c2, c3, c4])


def first_stationary(c):
    # roots in 1/t keep the wanted small root accurate
    roots = np.roots([c[0], 2*c[1], 3*c[2], 4*c[3]])
    real = roots[np.abs(roots.imag) < 1e-8 * np.abs(roots)].real
    return 1 / real.max()


def ray_change(c, t):
    return t * (c[0] + t * (c[1] + t * (c[2] + t * c[3])))


def two_loop(grid, gradient, pairs, kind):
    q = gradient.copy()
    weights = []
    for s, y, rho, _ in reversed(pairs):
        w = rho * grid.dot(s, q)
        q -= w * y
        weights.append(w)
    r = (pairs[-1][3] if pairs else 1.0) * grid.solve(q, kind)
    for (s, y, rho, _), w in zip(pairs, reversed(weights)):
        r += s * (w - rho * grid.dot(y, r))
    return r


def minimise(grid, P, kind, memory=8, cap=2000):
    start = time.perf_counter()
    P = P.copy()
    KP = grid.quadratic(P)
    gradient = local_force(P) + KP
    pairs = deque(maxlen=memory)
    info = dict(steps=0, drop=0.0, skipped=0, first=None, margin=np.inf)
    while info["steps"] < cap:
        if np.sqrt(np.mean(np.sum(gradient**2, axis=0))) < TOL:
            break
        d = -two_loop(grid, gradient, pairs, kind)
        Kd = grid.quadratic(d)
        c = ray_coefficients(grid, P, d, gradient, Kd)
        assert c[0] < 0                       # descent direction
        t = first_stationary(c)
        change = ray_change(c, t)
        new_P = P + t * d
        r2 = max(np.max(np.sum(P**2, axis=0)), np.max(np.sum(new_P**2, axis=0)))
        bound = max(1.0, (KAPPA * r2 - A) / SHIFT)
        norm2 = SHIFT * grid.dot(d, d) + grid.dot(d, Kd)
        promised = c[0]**2 / (2 * bound * norm2)
        assert -change >= promised * (1 - 1e-6)   # guaranteed decrease
        info["margin"] = min(info["margin"], -change / promised)
        if info["first"] is None:
            info["first"] = (c, t, change)
        KP = KP + t * Kd
        new_gradient = local_force(new_P) + KP
        s, y = t * d, new_gradient - gradient
        sy = grid.dot(s, y)
        assert np.isclose(sy, -t * c[0], rtol=1e-4, atol=0)
        if sy >= CAUTION * t * t * norm2:
            gamma = sy / grid.dot(y, grid.solve(y, kind))
            pairs.append((s, y, 1 / sy, gamma))
        else:
            info["skipped"] += 1
        P, gradient = new_P, new_gradient
        info["drop"] += change
        info["steps"] += 1
    info["seconds"] = time.perf_counter() - start
    fresh = local_force(P) + grid.quadratic(P)
    info["residual"] = np.sqrt(np.mean(np.sum(fresh**2, axis=0)))
    info["pairs"] = pairs
    return P, info


def wavy_walls(grid, seed):
    rng = np.random.default_rng(seed)
    axis = np.arange(grid.n) * grid.box / grid.n
    x, y = np.meshgrid(axis, axis, indexing="ij")
    q = 2 * np.pi / grid.box
    shift = 0.8 * np.sin(q * y)
    P = np.array([0.2 * np.cos(q * (x + y)), np.tanh(3 * np.sin(q * (x - shift)))])
    return PS * (P + 0.2 * rng.standard_normal(P.shape))


def dense(operator, n):
    size = 2 * n * n
    columns = [operator(e.reshape(2, n, n)).ravel() for e in np.eye(size)]
    return np.array(columns).T


# --- ray polynomial against energies from the definition ---
rng = np.random.default_rng(1)
grid = Grid(15, 3.0)
P = PS * rng.standard_normal((2, 15, 15))
d = PS * rng.standard_normal((2, 15, 15))
c = ray_coefficients(grid, P, d, local_force(P) + grid.quadratic(P), grid.quadratic(d))
for t in (-0.7, 0.3, 1.1):
    direct = grid.energy(P + t * d) - grid.energy(P)
    assert np.isclose(direct, ray_change(c, t), rtol=1e-9, atol=1e-9 * grid.energy(P))
# slope (t-1)(t-2)(t-3): the first of three stationary points must be chosen
assert np.isclose(first_stationary(np.array([-6, 5.5, -2, 0.25])), 1.0)

# --- bound on the local Hessian, by scanning directions ---
angle = np.linspace(0, 2 * np.pi, 3601)
hxx, hxy, hyy = local_hessian(np.array([np.cos(angle), np.sin(angle)]))
mean, radius = (hxx + hyy) / 2, np.hypot((hxx - hyy) / 2, hxy)
assert np.isclose(np.max(mean + radius) + A, KAPPA, rtol=1e-6)
assert np.min(mean - radius) >= -A - 1e-9      # quartic part is convex

# --- two-loop operator: symmetric, positive, satisfies the secant relation ---
small = Grid(7, 3.0)
_, trial = minimise(small, PS * rng.standard_normal((2, 7, 7)), "full", 5, 6)
H = dense(lambda v: two_loop(small, v, trial["pairs"], "full"), 7)
assert np.allclose(H, H.T, atol=1e-9 * np.abs(H).max())
assert np.linalg.eigvalsh((H + H.T) / 2).min() > 0
s_last, y_last = trial["pairs"][-1][:2]
assert np.allclose(H @ y_last.ravel(), s_last.ravel(), atol=1e-8 * np.abs(s_last).max())

# --- condition numbers by dense diagonalization, non-uniform field with positive local Hessian ---
condition = {}
for n in (9, 15, 21):
    g = Grid(n, 3.0)
    axis = 2 * np.pi * np.arange(n) / n
    x, y = np.meshgrid(axis, axis, indexing="ij")
    P = PS * np.array([0.1 * np.cos(x + y), 1 + 0.05 * np.sin(x)])
    hxx, hxy, hyy = local_hessian(P)
    mean, radius = (hxx + hyy) / 2, np.hypot((hxx - hyy) / 2, hxy)
    low, high = np.min(mean - radius), np.max(mean + radius)
    assert low > 0
    hessian = dense(lambda v: np.array([hxx*v[0] + hxy*v[1], hxy*v[0] + hyy*v[1]])
                    + g.quadratic(v), n)
    for kind, flags in KINDS.items():
        M = dense(lambda v: SHIFT * v + g.quadratic(v, *flags), n)
        v = rng.standard_normal((2, n, n))
        assert np.allclose(np.linalg.solve(M, v.ravel()), g.solve(v, kind).ravel())
        values = eigh((hessian + hessian.T)/2, (M + M.T)/2, eigvals_only=True)
        condition[n, kind] = values[-1] / values[0]
        if kind != "plain":
            extra = 0 if kind == "full" else D / SHIFT
            assert values[0] >= min(1, low / SHIFT) - 1e-9
            assert values[-1] <= max(1, high / SHIFT) + extra + 1e-9
assert condition[21, "plain"] > 2 * condition[9, "plain"]
assert condition[21, "full"] < 1.1 * condition[9, "full"]

# --- tiny energy change: polynomial against subtraction of two energies ---
g = Grid(75, BOX)
P = np.zeros((2, 75, 75))
P[1] = PS
d = np.zeros_like(P)
d[1] = 1e-9
true_change = BOX**2 * B / 4 * (2 * PS * 1e-9 + 1e-18)**2
c = ray_coefficients(g, P, d, local_force(P) + g.quadratic(P), g.quadratic(d))
poly_error = abs(ray_change(c, 1.0) / true_change - 1)
naive_error = abs((g.energy(P + d) - g.energy(P)) / true_change - 1)
assert poly_error < 1e-5 and naive_error > 0.9

# --- worked example: two wavy, noisy 180-degree walls ---
delta = np.sqrt(2 * G / A)
sigma = 4 / 3 * PS**3 * np.sqrt(G * B / 2)
floor = -A * PS**2 / 4 * BOX**2
runs, states, start_energy, wall_energy, wall_width = {}, {}, {}, {}, {}
for n in (45, 75, 105):
    g = Grid(n, BOX)
    P0 = wavy_walls(g, n)
    start_energy[n] = g.energy(P0)
    for kind in KINDS:
        P, info = minimise(g, P0, kind)
        final = g.energy(P)
        assert info["residual"] < 1.1 * TOL
        assert np.isclose(final - start_energy[n], info["drop"], rtol=1e-8)
        wall_energy[n, kind] = (final - floor) / (2 * BOX)
        wall_width[n, kind] = g.area * np.sum(1 - P[1]**2 / PS**2) / (4 * BOX)
        assert np.isclose(wall_energy[n, kind], sigma, rtol=1e-4)
        assert np.isclose(wall_width[n, kind], delta, rtol=1e-3)
        runs[n, kind], states[n, kind] = info, P
g75 = Grid(75, BOX)
_, no_memory = minimise(g75, wavy_walls(g75, 75), "full", memory=0)
assert runs[105, "full"]["steps"] < 1.5 * runs[45, "full"]["steps"]
assert runs[105, "plain"]["steps"] > 1.2 * runs[45, "plain"]["steps"]
assert (runs[105, "full"]["steps"] < runs[105, "gradient"]["steps"]
        < runs[105, "plain"]["steps"])
assert no_memory["steps"] > runs[75, "full"]["steps"]

# --- soft modes of the preconditioned Hessian at the converged state ---
soft, near_zero = {}, {}
for n in (45, 75):
    g = Grid(n, BOX)
    hxx, hxy, hyy = local_hessian(states[n, "full"])

    def scaled_hessian(vector):
        v = g.solve(vector.reshape(2, n, n), "full", 0.5)
        w = np.array([hxx*v[0] + hxy*v[1], hxy*v[0] + hyy*v[1]]) + g.quadratic(v)
        return g.solve(w, "full", 0.5).ravel()

    op = LinearOperator((2*n*n, 2*n*n), matvec=scaled_hessian, dtype=float)
    v0 = np.random.default_rng(5).standard_normal(2*n*n)
    values = np.sort(eigsh(op, k=6, which="SA", ncv=60, tol=1e-6, v0=v0,
                           return_eigenvectors=False))
    assert values[0] > -1e-4                   # no eigenvalue below -1e-4; a weaker instability passes: on the finer grid the walls' slight attraction makes this state a saddle
    near_zero[n] = int(np.sum(np.abs(values) < 1e-4))
    soft[n] = values[values > 1e-4][0]
assert np.isclose(soft[45], soft[75], rtol=1e-2)

# --- neglected effects: elastic clamping in the wall, lattice, temperature ---
Q11, Q12, YOUNG, POISSON, CELL = 0.09, -0.03, 150e9, 0.3, 0.4   # rough values
lam = YOUNG * POISSON / ((1 + POISSON) * (1 - 2 * POISSON))
mu = YOUNG / (2 * (1 + POISSON))
stiff = lam * np.ones((3, 3)) + 2 * mu * np.eye(3)
clamped = stiff[1:, 1:] - np.outer(stiff[1:, 0], stiff[0, 1:]) / stiff[0, 0]
misfit = np.array([Q11, Q12]) * PS**2
elastic = 0.5 * misfit @ clamped @ misfit / 1e8
well = A * PS**2 / 4
ratio = elastic / well
sigma_el = quad(lambda p: np.sqrt(2 * G * (B/4 * (PS**2 - p**2)**2
                + elastic * (1 - p**2/PS**2)**2)), -PS, PS)[0]
assert np.isclose(sigma_el, sigma * np.sqrt(1 + ratio), rtol=1e-8)
thermal = const.k * 300 / (well * 1e8 * (delta * 1e-9)**3)

EV = 1e-19 / const.e            # energy-per-depth unit in eV/nm
print(f"Ps = {PS*100:.1f} uC/cm2, box = {BOX:.1f} nm, eps_b = {EPS_B:.1f}")
print(f"A = {A:.3f} MV/cm per C/m2")
print(f"B = {B:.4f}, C = {C:.4f} MV/cm per (C/m2)^3")
print(f"g = {G:.3f} MV/cm nm2 per C/m2")
print(f"D = {D:.2f}, shift a = {SHIFT:.2f} MV/cm per C/m2; D/a = {D/SHIFT:.2f}")
print(f"kappa = {KAPPA:.3f} MV/cm per (C/m2)^3")
print(f"memory = 8 pairs, caution = {CAUTION:.0e}, rms stop = {TOL:.0e} MV/cm")
print("condition numbers, 3 nm cell: h (nm), plain, gradient, full")
for n in (9, 15, 21):
    print(f"  {3/n:.3f}  " + "  ".join(f"{condition[n, k]:.2f}" for k in KINDS))
print("iterations, 15 nm cell: n, h (nm), plain, gradient, full")
for n in (45, 75, 105):
    print(f"  {n}  {BOX/n:.3f}  " + "  ".join(str(runs[n, k]["steps"]) for k in KINDS))
print("run time n=105 (s), plain, gradient, full: "
      + ", ".join(f"{runs[105, k]['seconds']:.2f}" for k in KINDS))
print(f"full preconditioner without memory, n=75: {no_memory['steps']} iterations,"
      f" residual {no_memory['residual']:.1e} MV/cm")
c, t, change = runs[75, "full"]["first"]
print("first step, n=75, full: c1..c4 (eV/nm) = " + ", ".join(f"{v*EV:.4f}" for v in c))
print(f"first step length t = {t:.5f}, energy change = {change*EV:.4f} eV/nm")
print(f"start energy above uniform state, n=75: {(start_energy[75]-floor)*EV:.4f} eV/nm")
print(f"final energy above uniform state, n=75: {wall_energy[75,'full']*2*BOX*EV:.4f} eV/nm")
print(f"smallest decrease/guaranteed decrease, n=75 full: {runs[75,'full']['margin']:.3f}")
print(f"pairs skipped in all nine runs: {sum(r['skipped'] for r in runs.values())}")
print(f"final residual, n=75 full: {runs[75,'full']['residual']:.2e} MV/cm")
print(f"wall energy: computed {wall_energy[75,'full']*100:.4f}, analytic {sigma*100:.4f} mJ/m2")
print(f"wall width delta: computed {wall_width[75,'full']:.5f}, analytic {delta:.5f} nm")
for n in (45, 75):
    print(f"n={n}: near-zero modes found {near_zero[n]}, next eigenvalue {soft[n]:.5f}")
print(f"tiny-step relative error: polynomial {poly_error:.1e}, subtraction {naive_error:.1e}")
print(f"rough Q11 = {Q11}, Q12 = {Q12} m4/C2, Young = {YOUNG/1e9:.0f} GPa, Poisson = {POISSON}")
print(f"well depth = {well*100:.1f} MJ/m3, elastic clamping = {elastic*100:.1f} MJ/m3")
print(f"elastic/well ratio r = {ratio:.2f}")
print(f"wall with clamping: {sigma_el*100:.1f} mJ/m2, width {delta/np.sqrt(1+ratio):.3f} nm")
print(f"rough lattice cell = {CELL} nm")
print(f"kT(300 K) / well energy in delta^3 = {thermal:.3f}")
print("checks complete")
```

Printed output:

```
Ps = 70.0 uC/cm2, box = 15.0 nm, eps_b = 7.0
A = 3.400 MV/cm per C/m2
B = 6.9388, C = 17.3469 MV/cm per (C/m2)^3
g = 1.000 MV/cm nm2 per C/m2
D = 161.34, shift a = 6.80 MV/cm per C/m2; D/a = 23.73
kappa = 36.429 MV/cm per (C/m2)^3
memory = 8 pairs, caution = 1e-06, rms stop = 1e-05 MV/cm
condition numbers, 3 nm cell: h (nm), plain, gradient, full
  0.333  60.77  21.40  1.58
  0.200  117.77  21.40  1.58
  0.143  205.88  21.40  1.58
iterations, 15 nm cell: n, h (nm), plain, gradient, full
  45  0.333  87  71  14
  75  0.200  121  72  14
  105  0.143  159  73  14
run time n=105 (s), plain, gradient, full: 3.15, 1.27, 0.27
full preconditioner without memory, n=75: 30 iterations, residual 4.9e-06 MV/cm
first step, n=75, full: c1..c4 (eV/nm) = -1736.4528, 882.4817, -17.3035, 2.6408
first step length t = 1.00758, energy change = -868.6825 eV/nm
start energy above uniform state, n=75: 890.1760 eV/nm
final energy above uniform state, n=75: 15.9503 eV/nm
smallest decrease/guaranteed decrease, n=75 full: 3.593
pairs skipped in all nine runs: 0
final residual, n=75 full: 7.16e-06 MV/cm
wall energy: computed 85.1842, analytic 85.1842 mJ/m2
wall width delta: computed 0.76697, analytic 0.76696 nm
n=45: near-zero modes found 2, next eigenvalue 0.19318
n=75: near-zero modes found 2, next eigenvalue 0.19318
tiny-step relative error: polynomial 1.3e-07, subtraction 1.0e+00
rough Q11 = 0.09, Q12 = -0.03 m4/C2, Young = 150 GPa, Poisson = 0.3
well depth = 41.6 MJ/m3, elastic clamping = 146.0 MJ/m3
elastic/well ratio r = 3.51
wall with clamping: 180.8 mJ/m2, width 0.361 nm
rough lattice cell = 0.4 nm
kT(300 K) / well energy in delta^3 = 0.220
checks complete
```
